PAW exact exchange: pair densities, compensation charges and one-centre corrections

PAW exact exchange: pair densities, compensation charges and one-centre corrections

1. What goes wrong with smooth orbitals

A projector augmented-wave calculation carries smooth orbitals ψ̃_n, which agree with the true orbitals ψ_n only outside spheres drawn around the nuclei. Fock exchange is a Coulomb energy of products of true orbitals, and building it from products of smooth orbitals fails in two separate ways.

The first failure is one of shape: inside a sphere ψ̃_m*ψ̃_n has neither the cusp nor the nodes of ψ_m*ψ_n. An atomic correction can repair this. The second failure has long range. For the nitrogen atom of part 11, with sphere radius 0.65 Å, the smooth 2s orbital holds 1.0776 electrons and each smooth 2p orbital 0.8677, in place of 1. The smooth products also carry wrong dipole and quadrupole moments. A charge error inside the sphere produces a field outside it, and a correction computed inside the sphere knows nothing of the charge on which that field acts. With the atomic correction computed from densities cut at the sphere radius and these moments left unrepaired, the valence exchange energy of the atom is 2.28 eV too high, which is 3.7 % of its value of −61.47 eV. Repairing the monopoles alone leaves 0.39 eV. These two figures depend on the cut: part 8 shows that for this free atom, whose orbitals are themselves the partial waves, they would vanish if the atomic densities were continued beyond the sphere. The cure is to add to each smooth product a compensation charge that restores every multipole moment which the sphere can get wrong, and there is a finite number of these.

2. Conventions

The algebra is in atomic units and the numbers are in eV and Å. Spin is collinear, all formulas hold for each spin σ separately, and the label σ is dropped where no confusion arises. Orbitals may be complex, and occupations f_n lie between 0 and 1. The system is finite. The Coulomb bracket is

(a|b) = ∫∫ a*(r) b(r′) / |r − r′| d³r d³r′.

It is antilinear in a and linear in b. Because the kernel is real and symmetric, (a|b)* = (b|a), so (a|a) is real and

(a+b|a+b) = (a|a) + 2 Re(a|b) + (b|b).   (1)

With the one-particle density matrix γ(r,r′) = Σ_n f_n ψ_n(r) ψ_n*(r′), the exchange energy is −½ ∫∫ |γ|²/|r − r′| per spin. For occupations 0 and 1 this is the Fock exchange of a determinant; for fractional occupations it is the mean-field expression, taken here as the definition. Writing out the square,

|γ(r,r′)|² = Σ_mn f_m f_n ψ_m*(r) ψ_m(r′) ψ_n(r) ψ_n*(r′) = Σ_mn f_m f_n n_mn(r) n_mn*(r′),

where n_mn = ψ_m*ψ_n is the pair density. Hence

E_x = −½ Σ_σ Σ_mn f_m f_n (n_mn|n_mn).   (2)

Until part 10 the sums run over valence orbitals only. Orthonormality of the ψ_n is not used in deriving equations (4) to (15).

Each atom a has a sphere of radius r_c. It carries all-electron partial waves φ_i = R_i(r) Y_{L_i}, smooth partial waves φ̃_i = R̃_i(r) Y_{L_i} with R̃_i = R_i for r ≥ r_c, and projectors p_i which vanish outside the sphere and satisfy ⟨p_i|φ̃_j⟩ = δ_ij. All of these are real. The Y_L are real orthonormal spherical harmonics, L = (ℓ,μ), and ℓ_max is the largest ℓ among the partial waves. The letter ℓ is angular momentum; i, j, k, l label partial waves, and m, n label orbitals. The PAW transformation is

ψ_n = ψ̃_n + Σ_a Σ_i (φ_i − φ̃_i) P_in,   P_in = ⟨p_i|ψ̃_n⟩,   (3)

where the atom label on φ, φ̃, p and P is understood.

Two assumptions enter at once. (A) The spheres do not overlap. (B) Inside each sphere the smooth orbital is a finite sum of smooth partial waves. Applying ⟨p_i| to such a sum and using duality shows that its coefficients are the P_in, so B reads

ψ̃_n = ψ̃^a_n ≡ Σ_i φ̃_i P_in  inside sphere a.

Inserting this in (3), where by A only atom a contributes inside sphere a, the φ̃ terms cancel and

ψ_n = ψ^a_n ≡ Σ_i φ_i P_in  inside sphere a.

3. The pair density

Let ñ_mn = ψ̃_m*ψ̃_n, and define one-centre pair densities, set to zero outside sphere a,

n^a_mn = Σ_ij P*_im P_jn φ_i φ_j,   ñ^a_mn = Σ_ij P*_im P_jn φ̃_i φ̃_j.

The conjugate falls on P_im because the partial waves are real. Then everywhere

n_mn = ñ_mn + Σ_a (n^a_mn − ñ^a_mn).   (4)

The proof goes by regions. Outside all spheres ψ = ψ̃, so n = ñ, and the bracket is zero. Inside sphere a, n = n^a and ñ = ñ^a by the last two equations of part 2, so the right side is ñ^a + n^a − ñ^a = n^a, and the other atoms contribute nothing by A.

Substituting (4) directly into (2) gives cross terms between ñ_mn, which extends over the whole system, and n^a − ñ^a, and cross terms between different atoms. The parts of these terms in which the other density lies outside sphere a are the long-range terms of part 1, and they depend on n^a − ñ^a only through its multipole moments.

4. The potential outside a sphere

For r′ < r the Legendre polynomials are defined by the expansion

1/|r − r′| = Σ_ℓ r′^ℓ r^(−ℓ−1) P_ℓ(r̂·r̂′).

The left side is harmonic in r′, and the terms are homogeneous in r′ with different degrees, so each term is harmonic separately and P_ℓ(r̂·r̂′) is a spherical harmonic of degree ℓ in r̂′. The sum Σ_μ Y_ℓμ(r̂) Y_ℓμ(r̂′) is the kernel of the projector on harmonics of degree ℓ. That space is invariant under rotations, so the kernel depends only on r̂·r̂′. A harmonic of degree ℓ that is symmetric about the axis r̂ is unique up to a factor, so the kernel equals c P_ℓ. Setting r̂′ = r̂, using P_ℓ(1) = 1 and integrating over angles gives 2ℓ+1 = 4πc. A density x that vanishes for r > r_c therefore has the outside potential

v_x(r) = Σ_L [4π/(2ℓ+1)] q_L Y_L(r̂) r^(−ℓ−1),   q_L = ∫ r^ℓ Y_L x d³r,   r > r_c.   (5)

If all q_L vanish, the potential is zero outside the sphere. Then (t|x) = ∫ t* v_x d³r = 0 for every density t that vanishes inside the sphere. This property belongs to the kernel 1/|r − r′|. For a screened kernel such as erfc(ω|r − r′|)/|r − r′| the radial dependence on r′ in channel ℓ is not a pure power r′^ℓ, and vanishing q_L do not make the outside potential vanish.

5. Moments of the one-centre difference, and why they stop at 2ℓ_max

The moments of n^a_mn − ñ^a_mn follow by separating radial and angular integrals:

Q_{L,mn} = Σ_ij Δ_{L,ij} P*_im P_jn,   (6)

Δ_{L,ij} = G_{L,ij} M^ℓ_ij,   G_{L,ij} = ∫ Y_L Y_{L_i} Y_{L_j} dΩ,   M^ℓ_ij = ∫_0^{r_c} r^(ℓ+2) (R_i R_j − R̃_i R̃_j) dr.

The Δ are real atomic constants, symmetric in i and j. The Gaunt coefficient G decides which L can occur.

A lemma is needed: if H is a harmonic homogeneous polynomial of degree ℓ and p is any homogeneous polynomial of degree ν < ℓ, then ∮ H p dΩ = 0 on the unit sphere. Green's second identity on the unit ball gives

∫_ball (H ∇²p − p ∇²H) d³r = ∮ (H ∂_r p − p ∂_r H) dΩ = (ν − ℓ) ∮ H p dΩ,

since ∂_r of a homogeneous polynomial at r = 1 multiplies it by its degree. On the left ∇²H = 0, and H∇²p is homogeneous of degree ℓ + ν − 2, so its integral over the ball is ∮ H∇²p dΩ times ∫_0^1 r^(ℓ+ν) dr = 1/(ℓ+ν+1). Thus

(ν − ℓ) ∮ H p dΩ = ∮ H ∇²p dΩ / (ℓ+ν+1).

For ν = 0 or 1, ∇²p = 0 and the lemma holds because ν ≠ ℓ. For larger ν, ∇²p is homogeneous of degree ν − 2 < ℓ, and induction on ν completes the proof.

Each r^ℓ Y_L is a harmonic homogeneous polynomial of degree ℓ. The product of r^{ℓ_i} Y_{L_i} and r^{ℓ_j} Y_{L_j} is homogeneous of degree ℓ_i + ℓ_j, so the lemma gives G = 0 for ℓ > ℓ_i + ℓ_j. G is symmetric in its three harmonics, so it also vanishes for ℓ_i > ℓ + ℓ_j and for ℓ_j > ℓ + ℓ_i. Under r̂ → −r̂ the integrand acquires the sign (−1)^(ℓ+ℓ_i+ℓ_j), so this exponent must be even. Altogether

|ℓ_i − ℓ_j| ≤ ℓ ≤ ℓ_i + ℓ_j ≤ 2ℓ_max,   ℓ + ℓ_i + ℓ_j even.   (7)

The upper limit is reached. The polynomial (x + iy)^ℓ is harmonic, because (∂_x² + ∂_y²) annihilates any power of x + iy. Its square (x + iy)^(2ℓ) is a nonzero harmonic of degree 2ℓ, so some product of two harmonics of degree ℓ has a component of degree 2ℓ. Whether the moment Δ is nonzero there depends on M^ℓ_ij as well, and nothing in the construction of φ̃ forces that integral to vanish.

The limit 2ℓ_max is set by the partial waves and not by the orbitals. Outside the spheres an orbital may have any angular momentum about the atom, and ñ_mn may have higher multipoles; these are already correct and need no repair.

Now choose shape functions g_L = g_ℓ(r) Y_L. Assumption (C) is that g_ℓ vanishes for r > r_c and is normalized by ∫ g_ℓ r^(ℓ+2) dr = 1. Then ∫ r^{ℓ′} Y_{L′} g_L d³r = δ_LL′, so g_L has one unit moment and no other. The compensation charge and the compensated smooth density are

Z^a_mn = Σ_{ℓ ≤ 2ℓ_max} Q_{L,mn} g_L,   ρ̃_mn = ñ_mn + Σ_a Z^a_mn.   (8)

The monopole has a direct meaning. Since Y_00 = 1/√(4π), the charge of any localized density is √(4π) q_00. Integrating (4) gives ⟨ψ_m|ψ_n⟩ = ∫ñ_mn + Σ_a √(4π) Q_{00,mn}, which is ∫ρ̃_mn. For orthonormal ψ the compensated density has charge δ_mn, which ñ_mn lacks. If the smooth partial waves are built so that all M^0_ij vanish, the monopole compensation is zero, but the moments with ℓ ≥ 1 are separate integrals and remain.

6. The Coulomb energy of one pair density

Fix m and n and drop these labels. Define

ρ̃^a = ñ^a + Z^a,   x^a = n^a − ρ̃^a.

Adding and subtracting Σ_a Z^a in (4) gives

n = ρ̃ + Σ_a x^a.   (9)

The density x^a lies inside sphere a. Its moments are those of n^a − ñ^a minus those of Z^a, which is Q_L − Q_L = 0 for ℓ ≤ 2ℓ_max, and 0 − 0 above that by (7). By (5) its potential vanishes outside sphere a. Expanding with (1),

(n|n) = (ρ̃|ρ̃) + Σ_a 2 Re(ρ̃|x^a) + Σ_a (x^a|x^a) + Σ_{a≠b} (x^a|x^b).

The last sum is zero, because by A the density x^a lies wholly outside sphere b, where the potential of x^b vanishes. In the second term write ρ̃ = (ρ̃ − ρ̃^a) + ρ̃^a. Inside sphere a, ñ = ñ^a by B, and the Z^b of other atoms vanish by A and C, so ρ̃ − ρ̃^a = 0 there. Hence (ρ̃ − ρ̃^a|x^a) = 0: the density is zero where the potential is not, and the potential is zero where the density is not. What remains for atom a is, by (1) read backwards,

2 Re(ρ̃^a|x^a) + (x^a|x^a) = (ρ̃^a + x^a|ρ̃^a + x^a) − (ρ̃^a|ρ̃^a) = (n^a|n^a) − (ρ̃^a|ρ̃^a).

Therefore

(n_mn|n_mn) = (ρ̃_mn|ρ̃_mn) + Σ_a [(n^a_mn|n^a_mn) − (ρ̃^a_mn|ρ̃^a_mn)].   (10)

The same steps hold for two different pair densities, with (ρ̃|x′) + (x|ρ̃′) in place of 2 Re(ρ̃|x). Equation (10) with n_mn on the left of each bracket and n_pq on the right thus gives the general two-electron integral needed in perturbative and other many-body methods.

7. Four-index corrections and two occupancy matrices

By (6) and (8), the one-centre densities are linear in fixed real atomic functions:

n^a_mn = Σ_ij P*_im P_jn φ_iφ_j,   ρ̃^a_mn = Σ_ij P*_im P_jn ρ̃_ij,   ρ̃_ij = φ̃_iφ̃_j + Σ_L Δ_{L,ij} g_L.

The left slot of the bracket conjugates its coefficients, so P*_im P_jn becomes P_im P*_jn, and

(n^a_mn|n^a_mn) − (ρ̃^a_mn|ρ̃^a_mn) = Σ_ijkl P_im P*_jn P*_km P_ln ΔC_ijkl,

ΔC_ijkl = (φ_iφ_j|φ_kφ_l) − (ρ̃_ij|ρ̃_kl).   (11)

ΔC is real. It is unchanged under i↔j, under k↔l, and under exchange of the pair ij with the pair kl. It depends on the atom and not on the orbitals.

Define the occupancy matrix of spin σ on atom a,

D_ij = Σ_n f_n P*_in P_jn,   D_ji = D*_ij.

In the sum over m and n with weights f_m f_n, the factors carrying m are P*_km P_im and those carrying n are P*_jn P_ln. The double sum factorizes:

Σ_mn f_m f_n P_im P*_jn P*_km P_ln = (Σ_m f_m P*_km P_im)(Σ_n f_n P*_jn P_ln) = D_ki D_jl.

Inserting (10) in (2) gives the result, exact under A, B and C:

E_x = −½ Σ_σ Σ_mn f_m f_n (ρ̃_mn|ρ̃_mn) − ½ Σ_σ Σ_a Σ_ijkl ΔC_ijkl D_ki D_jl.   (12)

The first term, called the soft term below, needs one Poisson solution for each pair of orbitals, but only with smooth densities. The second needs no sum over pairs: once D is formed, its cost per atom is fixed by the number of partial waves.

Each D in (12) joins an index in the left slot to an index in the right slot. The Hartree energy is ½(n|n) with n = Σ_n f_n n_nn summed over both spins, and its one-centre correction contracts the same ΔC as D_ij D_kl, each D staying within one slot. The two energies share the tensor and differ in the pairing, the sign and the spin sum.

The order of indices on D matters when D is complex. Write D = S + iA with S real symmetric and A real antisymmetric. Then

D_ki D_jl = (S_ik − iA_ik)(S_jl + iA_jl) = S_ik S_jl + A_ik A_jl + i(S_ik A_jl − A_ik S_jl).

In Σ ΔC_ijkl S_ik A_jl, rename i↔k and j↔l. The tensor and S are unchanged and A changes sign, so the sum equals its own negative and vanishes; the same renaming removes the other mixed term. The contraction is therefore real and equal to Σ ΔC (SS + AA). Using D_ik in place of D_ki gives SS − AA, and shifts the energy by −½(SS − AA) + ½(SS + AA), that is by +Σ ΔC_ijkl A_ik A_jl per spin and atom. For real orbitals A = 0 and the two orders agree.

Two limits fix the roles of the terms. If φ̃ = φ, then Δ = 0, ΔC = 0 and ρ̃ = n, and (12) is (2). If all orbitals vanish outside a single sphere, then ρ̃ = ρ̃^a, the soft term cancels the second half of ΔC, and the energy is the all-electron one-centre sum.

Two freedoms follow from the proof. With x_ij = φ_iφ_j − ρ̃_ij, equation (11) becomes

ΔC_ijkl = (x_ij|ρ̃_kl) + (ρ̃_ij|x_kl) + (x_ij|x_kl).

Continuing the products beyond r_c, where φ = φ̃, leaves x_ij unchanged and adds to ρ̃_kl a density outside the sphere, on which the potential of x_ij is zero. So ΔC is the same whether or not the products are cut at r_c. Next, the proof used only C, so any admissible g_ℓ gives the same total, while the soft and one-centre terms change by opposite amounts.

8. Truncating the compensation charge

Suppose the sum over L in (8) and in ρ̃_ij stops at ℓ = Λ < 2ℓ_max. Take one sphere, and one-centre densities cut at r_c. Equation (9) still holds, but x now has moments q_L = Q_L for ℓ > Λ. The term dropped in part 6 is no longer zero, so (n|n) exceeds the right side of (10) by 2 Re(ρ̃ − ρ̃^a|x). The exact energy contains −½ times this and the PAW expression omits it:

E_PAW − E_x = + Σ_σ Σ_mn f_m f_n Re(ρ̃_mn − ρ̃^a_mn|x_mn).

The density ρ̃ − ρ̃^a is zero inside and equals ρ̃ outside. Write ρ̃ = Σ_L ρ̃_L(r) Y_L and use (5). The angular integral gives δ_LL′, the radial factor is r² r^(−ℓ−1) = r^(1−ℓ), and the real part is unchanged by conjugating the product, so

E_PAW − E_x = Σ_σ Σ_mn f_m f_n Σ_{ℓ>Λ} [4π/(2ℓ+1)] Re[ Q*_{L,mn} ∫_{r_c}^∞ ρ̃_{L,mn}(r) r^(1−ℓ) dr ].   (13)

This is the interaction of each missing multipole with the pair density outside the sphere. Neither Q_L nor the outside density depends on Λ, so the error is a sum of independent contributions, one for each omitted ℓ, and each may have either sign. With several atoms the terms (x^a|x^b) return as well.

Under truncation the cut at r_c is no longer immaterial. If the one-centre products are continued outward, ρ̃ − ρ̃^a becomes the difference between the true outside density and the continued partial-wave density. For an isolated atom whose orbitals are themselves the partial waves this difference is zero, and truncation would then cause no error at all. All truncation errors quoted in this text, those of part 1 included, refer to densities cut at r_c.

Under assumptions A, B and C the exchange energy is now exactly a soft term plus one-centre corrections, and the error from truncating the compensation charge is known in closed form for one sphere. What remains is to see what happens when the assumptions fail, to add the frozen cores, and to test the formulas on the nitrogen atom and on a model with complex orbitals.
